**Gap, binding and optical shifts of a sheet in dielectric surroundings**

The program treats a slab of thickness \(d\) and dielectric constant \(\varepsilon_s\) between two dielectric half-spaces, with electron and hole in its mid-plane. With \(\delta W(\rho)\) the change, relative to vacuum, of the repulsion between like charges at separation \(\rho\), the gap shifts by \(\delta W(0)\), while the pair Hamiltonian changes by \(\delta W(0)-\delta W(\rho)\). The program asserts that the closed-form interaction agrees with a finite-element Poisson solution, that the work done against the image force is half the change in image potential, and that the image sums and the logarithmic gap shift agree with wave-number integrals. It checks its radial Schrödinger solver against two-dimensional hydrogen and asserts that the optical shifts lie within their variational bounds. For \(d=0.6\) nm, \(\varepsilon_s=12\) and reduced mass \(0.25\,m_e\), encapsulation by a medium of constant 4 shifts the gap by about −470 meV and the lowest optical transition by about −80 meV. The larger 2s exciton follows 51% of the gap shift, against 17% for 1s. A scan of the reduced mass shows this fraction rising from 4% to 92% as the exciton grows.

## Numerical check

```python
# Result under test: dielectric surroundings lower the quasiparticle gap of a thin
# sheet by dW(0), but change the electron-hole pair Hamiltonian, gap included,
# only by D(rho) = dW(0) - dW(rho), which is small for a compact exciton.
# W(rho): repulsion of two like unit charges in the mid-plane of a slab
# (thickness d, dielectric constant eps_s) between half-spaces eps_1 and eps_2.
# dW: W with the surroundings minus W in vacuum. Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal, solveh_banded
from scipy.optimize import brentq
from scipy.special import j0
from mpmath import polylog

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
d, eps_s, mu_main, gap_vac = 0.6, 12.0, 0.25, 2.5
VAC, ENV = (1.0, 1.0), (4.0, 4.0)


def contrast(eps):
    return (eps_s - eps) / (eps_s + eps)


def image_part_q(q, env):
    """Image part of W(q), kept apart from the direct term to avoid cancellation."""
    p1, p2 = contrast(env[0]), contrast(env[1])
    x = np.exp(-q * d)
    factor = ((p1 + p2) * x + 2 * p1 * p2 * x**2) / (1 - p1 * p2 * x**2)
    return 2 * np.pi * COULOMB / (eps_s * q) * factor


def w_of_q(q, env):
    return 2 * np.pi * COULOMB / (eps_s * q) + image_part_q(q, env)


def image_part(rho, env):
    """Image-charge part of W(rho), without the direct term."""
    p1, p2 = contrast(env[0]), contrast(env[1])
    r = np.atleast_1d(np.asarray(rho, dtype=float))[:, None]
    k = np.arange(0, 120)
    odd = (p1 + p2) * (p1 * p2)**k / np.sqrt(r**2 + ((2 * k + 1) * d)**2)
    m = k[1:]
    even = 2 * (p1 * p2)**m / np.sqrt(r**2 + (2 * m * d)**2)
    return COULOMB / eps_s * (odd.sum(axis=1) + even.sum(axis=1))


def delta_w(rho, env):
    return image_part(rho, env) - image_part(rho, VAC)


def poisson_profile(q, env, shift=0):
    """Finite-element potential along z of a unit charge, 'shift' nodes off centre."""
    half = 100
    h = d / (2 * half)
    n = int(15 / q / h) + half
    centre = np.arange(-n, n) + 0.5
    eps = np.where(centre < -half, env[0], np.where(centre > half, env[1], eps_s))
    diag = np.zeros(2 * n + 1)
    cell = eps / h + eps * q**2 * h / 2
    diag[:-1] += cell
    diag[1:] += cell
    band = np.zeros((2, 2 * n + 1))
    band[0, 1:] = -eps / h
    band[1] = diag
    source = np.zeros(2 * n + 1)
    source[n + shift] = 4 * np.pi * COULOMB
    return solveh_banded(band, source), n, h


def solve_pair(mu, potential, n=1500):
    """Two lowest s states of the pair; radial grid uniform in sqrt(rho)."""
    r_max = 40 + 15 * 4 * 0.053 / (2 * mu)
    h = np.sqrt(r_max) / n
    s = (np.arange(n) + 0.5) * h
    rho = s**2
    measure = 2 * s**3 * h
    edge = np.arange(n + 1) * h / (2 * h)
    kin = KINETIC / mu
    diag = kin * (edge[:-1] + edge[1:]) / measure - potential(rho)
    off = -kin * edge[1:-1] / np.sqrt(measure[:-1] * measure[1:])
    energy, vec = eigh_tridiagonal(diag, off, select='i', select_range=(0, 1))
    return energy, rho, vec**2


def exciton(mu, env):
    return solve_pair(mu, lambda r: COULOMB / (eps_s * r) + image_part(r, env))


# The layered Poisson problem solved directly against the closed form
for env in [VAC, (1.0, 4.0), ENV]:
    for q in [0.3, 1.0, 3.0]:
        phi, mid, _ = poisson_profile(q, env)
        assert abs(phi[mid] / w_of_q(q, env) - 1) < 2e-4

# Work against the image force equals half the change of the image potential
shifts = np.arange(0, 61, 5)
slope, own = [], []
for j in shifts:
    a, mid, h = poisson_profile(1.0, ENV, j)
    b, _, _ = poisson_profile(1.0, VAC, j)
    diff = a - b
    slope.append((diff[mid + j + 1] - diff[mid + j - 1]) / (2 * h))
    own.append(diff[mid + j])
work = simpson(np.array(slope), x=shifts * h)
work_ratio = work / (own[-1] - own[0])
assert abs(work_ratio - 0.5) < 2e-3

# Image sums and the logarithmic gap shift against wave-number quadrature
node, weight = np.polynomial.legendre.leggauss(600)
q_max = 40 / d
q_grid = (node + 1) * q_max / 2
q_weight = weight * q_max / 2 * q_grid / (2 * np.pi)


def delta_w_q(env):
    return image_part_q(q_grid, env) - image_part_q(q_grid, VAC)


for env in [(1.0, 4.0), (2.0, 2.0), ENV]:
    assert np.all(delta_w_q(env) < 0)
    for r in [0.0, 0.5, 2.0]:
        integral = np.sum(q_weight * delta_w_q(env) * j0(q_grid * r))
        assert abs(integral - delta_w(r, env)[0]) < 1e-6
for em in [2.0, 4.0]:
    log_shift = 2 * COULOMB / (eps_s * d) * np.log((eps_s + em) / (em * (eps_s + 1)))
    integral = np.sum(q_weight * delta_w_q((em, em)))
    assert abs(log_shift - integral) < 1e-6

# Far away only the surroundings screen
for env in [VAC, (1.0, 4.0), ENV]:
    far = COULOMB / (eps_s * 300.0) + image_part(300.0, env)[0]
    assert abs(far * 300.0 * np.mean(env) / COULOMB - 1) < 1e-3

# Quadratic onset of the neutral-pair polarization energy
r_small = 0.03
li3 = float(polylog(3, contrast(4.0)) - polylog(3, contrast(1.0)))
onset = COULOMB * r_small**2 / (eps_s * d**3) * li3
onset_direct = delta_w(0, ENV)[0] - delta_w(r_small, ENV)[0]
assert abs(onset / onset_direct - 1) < 1e-2

# Radial solver against two-dimensional hydrogen
rydberg = sc.value('Rydberg constant times hc in eV')
hyd, _, _ = solve_pair(mu_main, lambda r: COULOMB / (4 * r))
hyd_exact = -4 * rydberg * mu_main / 16 * np.array([1, 1 / 9])
assert np.allclose(hyd, hyd_exact, rtol=5e-4)

print(f"slab thickness d = {d} nm, eps_s = {eps_s}, mu = {mu_main} m_e")
print(f"chosen vacuum gap = {gap_vac} eV; C = {COULOMB:.5f} eV nm")
print(f"hbar^2/(2 m_e) = {KINETIC:.5f} eV nm^2")
print(f"contrast p: eps 1: {contrast(1.0):.4f}, eps 2: {contrast(2.0):.4f},"
      f" eps 4: {contrast(4.0):.4f}")
print(f"work / change of image potential = {work_ratio:.4f}")
print(f"2D hydrogen check, 1s: {hyd[0]:.5f} eV, exact {hyd_exact[0]:.5f} eV")

# Worked example for four surroundings
e_vac, rho, dens_vac = exciton(mu_main, VAC)
for env in [VAC, (1.0, 4.0), (2.0, 2.0), ENV]:
    e_env, _, dens_env = exciton(mu_main, env)
    d_gap = delta_w(0, env)[0]
    d_bind = e_vac[0] - e_env[0]
    d_opt = d_gap - d_bind
    print(f"surroundings eps_1 = {env[0]}, eps_2 = {env[1]}:")
    print(f"  gap {gap_vac + d_gap:.4f}, 1s binding {-e_env[0]:.4f},"
          f" optical {gap_vac + d_gap + e_env[0]:.4f} eV")
    if env == VAC:
        continue
    bounds = []
    for dens in [dens_env[:, 0], dens_vac[:, 0]]:
        form = j0(np.outer(q_grid, rho)) @ dens
        mean_q = np.sum(q_weight * delta_w_q(env) * (1 - form))
        mean_r = np.sum(dens * (d_gap - delta_w(rho, env)))
        assert abs(mean_q - mean_r) < 2e-5
        bounds.append(mean_q)
    assert bounds[0] - 2e-5 <= d_opt <= bounds[1] + 2e-5
    assert d_gap < d_opt < 0 and d_bind < 0
    assert np.all(delta_w(rho, env) < 0)
    assert d_opt / d_gap < 1 / 3
    print(f"  shifts: gap {d_gap:.4f}, binding {d_bind:.4f},"
          f" optical {d_opt:.4f} eV")
    print(f"  optical/gap shift ratio = {d_opt / d_gap:.3f}")
    print(f"  bounds on optical shift: {bounds[0]:.4f} to {bounds[1]:.4f} eV")

# Length scales and the larger 2s state, encapsulation by ENV
d_gap = delta_w(0, ENV)[0]
e_env, _, dens_env = exciton(mu_main, ENV)
half_range = brentq(lambda r: delta_w(r, ENV)[0] - d_gap / 2, 0.01, 50)
radius_vac, radius_env = rho @ dens_vac, rho @ dens_env
ratio = (d_gap + e_env - e_vac) / d_gap
assert radius_env[0] < half_range
assert radius_vac[1] > radius_vac[0] and radius_env[1] > radius_env[0]
assert 0 < ratio[0] < ratio[1] < 1
print("encapsulation by eps = 4:")
print(f"  gap shift {1000 * d_gap:.1f} meV, optical shift"
      f" {1000 * ratio[0] * d_gap:.1f} meV")
print(f"  dW falls to half its central value at rho = {half_range:.3f} nm")
for r in [0.5, 1.0, 2.0]:
    print(f"  dW({r} nm)/dW(0) = {delta_w(r, ENV)[0] / d_gap:.3f}")
print(f"  mean 1s radius: vacuum {radius_vac[0]:.3f}, encapsulated"
      f" {radius_env[0]:.3f} nm")
print(f"  mean 2s radius: vacuum {radius_vac[1]:.3f}, encapsulated"
      f" {radius_env[1]:.3f} nm")
print(f"  2s binding: vacuum {-e_vac[1]:.4f}, encapsulated {-e_env[1]:.4f} eV")
print(f"  2s optical shift {ratio[1] * d_gap:.4f} eV, ratio {ratio[1]:.3f}")

# Same sheet and surroundings, exciton size changed through the reduced mass
print("scan of reduced mass, vacuum to eps = 4, same gap shift:")
scan_ratio, scan_radius = [], []
for mu in [0.001, 0.01, 0.1, 1.0]:
    ev, grid, dens = exciton(mu, VAC)
    ee, _, _ = exciton(mu, ENV)
    scan_ratio.append((d_gap + ee[0] - ev[0]) / d_gap)
    scan_radius.append(grid @ dens[:, 0])
    print(f"  mu {mu} m_e: vacuum 1s radius {scan_radius[-1]:.3f} nm,"
          f" optical/gap ratio {scan_ratio[-1]:.3f}")
assert np.all(np.diff(scan_radius) < 0) and np.all(np.diff(scan_ratio) < 0)
assert scan_ratio[0] > 0.8

print("success")
```

Running it gives:

```
slab thickness d = 0.6 nm, eps_s = 12.0, mu = 0.25 m_e
chosen vacuum gap = 2.5 eV; C = 1.43996 eV nm
hbar^2/(2 m_e) = 0.03810 eV nm^2
contrast p: eps 1: 0.8462, eps 2: 0.7143, eps 4: 0.5000
work / change of image potential = 0.5000
2D hydrogen check, 1s: -0.85038 eV, exact -0.85036 eV
surroundings eps_1 = 1.0, eps_2 = 1.0:
  gap 2.5000, 1s binding 0.6625, optical 1.8375 eV
surroundings eps_1 = 1.0, eps_2 = 4.0:
  gap 2.1825, 1s binding 0.3885, optical 1.7940 eV
  shifts: gap -0.3175, binding -0.2740, optical -0.0435 eV
  optical/gap shift ratio = 0.137
  bounds on optical shift: -0.0458 to -0.0415 eV
surroundings eps_1 = 2.0, eps_2 = 2.0:
  gap 2.2524, 1s binding 0.4471, optical 1.8053 eV
  shifts: gap -0.2476, binding -0.2154, optical -0.0322 eV
  optical/gap shift ratio = 0.130
  bounds on optical shift: -0.0334 to -0.0311 eV
surroundings eps_1 = 4.0, eps_2 = 4.0:
  gap 2.0285, 1s binding 0.2712, optical 1.7574 eV
  shifts: gap -0.4715, binding -0.3913, optical -0.0802 eV
  optical/gap shift ratio = 0.170
  bounds on optical shift: -0.0881 to -0.0739 eV
encapsulation by eps = 4:
  gap shift -471.5 meV, optical shift -80.2 meV
  dW falls to half its central value at rho = 2.867 nm
  dW(0.5 nm)/dW(0) = 0.908
  dW(1.0 nm)/dW(0) = 0.779
  dW(2.0 nm)/dW(0) = 0.600
  mean 1s radius: vacuum 0.774, encapsulated 0.925 nm
  mean 2s radius: vacuum 2.806, encapsulated 4.458 nm
  2s binding: vacuum 0.2895, encapsulated 0.0604 eV
  2s optical shift -0.2423 eV, ratio 0.514
scan of reduced mass, vacuum to eps = 4, same gap shift:
  mu 0.001 m_e: vacuum 1s radius 33.157 nm, optical/gap ratio 0.922
  mu 0.01 m_e: vacuum 1s radius 5.803 nm, optical/gap ratio 0.672
  mu 0.1 m_e: vacuum 1s radius 1.366 nm, optical/gap ratio 0.296
  mu 1.0 m_e: vacuum 1s radius 0.285 nm, optical/gap ratio 0.044
success
```
